# Cubic Bilayers and the 1:2:3 Energy Ratio of Wurtzite Basal Faults: a numerical check

```python
"""Basal stacking faults of wurtzite: 1, 2, 3 cubic bilayers in I1, I2, E.

Result under test: if each bilayer contributes an independent energy e_h
(hexagonal) or e_k (cubic), fault energies are n_k*(e_k-e_h)/S, hence 1:2:3.
Letters A,B,C = 0,1,2 are lateral positions of cation-anion pairs joined by
a bond along c. S is the area of the basal cell, a the basal lattice constant.
J_n couples signs (+1 or -1) of steps between successive letters.
Atomic sums use a as length unit and a screened Coulomb toy interaction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

# Stacks with equal numbers of bilayers, built by removal, shear, insertion
N = 24
base = [i % 2 for i in range(40)]
lower = base[:12]
stacks = {
    "perfect": base[:N],
    "I1": lower + [(x + 1) % 3 for x in base[13:25]],
    "I2": lower + [(x + 2) % 3 for x in base[12:24]],
    "E": lower + [2] + base[12:23],
    "I3": lower + [2] + base[13:24],
    "zincblende": [i % 3 for i in range(N)],
}
faults = ["I1", "I2", "E", "I3"]
for stack in stacks.values():
    assert len(stack) == N
    assert all(p != q for p, q in zip(stack, stack[1:]))

# Ideal tetrahedral geometry, lengths in units of a
c_ratio = np.sqrt(8 / 3)
bond = 3 * c_ratio / 8
a1 = np.array([1.0, 0.0, 0.0])
a2 = np.array([0.5, np.sqrt(3) / 2, 0.0])


def atoms(stack):
    """Cation and anion positions (alternating) and their charges."""
    pos = []
    for i, letter in enumerate(stack):
        cation = letter * (a1 + a2) / 3 + np.array([0, 0, i * c_ratio / 2])
        pos += [cation, cation + np.array([0, 0, bond])]
    return np.array(pos), np.tile([1.0, -1.0], len(stack))


def images(m):
    return np.array([p * a1 + q * a2 for p in range(-m, m + 1)
                     for q in range(-m, m + 1)])


def tilted_azimuth(pos, index):
    """Azimuth modulo 120 degrees of the three tilted bonds of one atom."""
    vec = (pos[None] + images(3)[:, None] - pos[index]).reshape(-1, 3)
    near = np.abs(np.linalg.norm(vec, axis=1) - bond) < 1e-6
    tilted = vec[near & (np.hypot(vec[:, 0], vec[:, 1]) > 0.1)]
    assert near.sum() == 4 and len(tilted) == 3
    angles = np.degrees(np.arctan2(tilted[:, 1], tilted[:, 0]))
    phase = np.exp(3j * np.radians(angles))
    assert np.allclose(phase, phase[0])
    return angles[0]


# Cubic bilayers: bond twist from atoms against the neighbour-letter rule
count = {}
for name, stack in stacks.items():
    pos, _ = atoms(stack)
    by_twist = []
    for i in range(1, N - 1):
        twist = (tilted_azimuth(pos, 2 * i + 1)
                 - tilted_azimuth(pos, 2 * i)) % 120
        staggered = abs(twist - 60) < 1e-6
        assert staggered or min(twist, 120 - twist) < 1e-6
        by_twist.append(bool(staggered))
    by_letter = [stack[i - 1] != stack[i + 1] for i in range(1, N - 1)]
    assert by_twist == by_letter
    count[name] = sum(by_twist)
assert [count[f] for f in faults] == [1, 2, 3, 2]
assert count["perfect"] == 0 and count["zincblende"] == N - 2

# Direct atomic sums; no bilayer labels enter the energy
screening = 0.4
cells = images(13)


def lattice_energies(stack, cutoffs):
    pos, charge = atoms(stack)
    diff = pos[:, None] - pos[None]
    lateral = diff[None, :, :, :2] + cells[:, None, None, :2]
    r = np.sqrt((lateral ** 2).sum(-1) + diff[None, :, :, 2] ** 2)
    r[r < 1e-8] = np.inf
    pair = np.exp(-r / screening) / r * np.outer(charge, charge)[None]
    return np.array([0.5 * pair[r < cut].sum() for cut in cutoffs])


cutoffs = [1.8, 9.0, 10.0]
energy = {name: lattice_energies(s, cutoffs) for name, s in stacks.items()}
excess = {name: energy[name] - energy["perfect"] for name in stacks}
ratio = {f: excess[f] / excess["I1"] for f in faults}
assert np.all(excess["I1"] > 0)
for f in faults:
    assert abs(ratio[f][0] - count[f]) < 1e-8
assert abs(excess["zincblende"][0] / (N - 2) / excess["I1"][0] - 1) < 1e-8
tail_shift = max(abs(ratio[f][2] - ratio[f][1]) for f in faults)
assert tail_shift < 1e-4
assert 1e-4 < abs(ratio["I2"][2] - 2) < 2e-2
assert 1e-4 < abs(ratio["E"][2] - 3) < 4e-2


# Farther couplings: explicit sums over signs of the steps
def correlations(stack):
    sign = np.array([1 if (q - p) % 3 == 1 else -1
                     for p, q in zip(stack, stack[1:])])
    return np.array([np.sum(sign[:-n] * sign[n:]) for n in (1, 2, 3)])


reference = correlations(stacks["perfect"])
coef = {f: reference - correlations(stacks[f]) for f in faults}
derived = {"I1": [-2, 4, -6], "I2": [-4, 4, -4],
           "E": [-6, 4, -6], "I3": [-4, 8, -8]}
for f in faults:
    assert np.array_equal(coef[f], derived[f])
pairs = np.array([N - 1 - n for n in (1, 2, 3)])
bulk_coef = (reference - correlations(stacks["zincblende"])) / pairs
assert np.allclose(bulk_coef, [-2, 0, -2])
conditions = np.array([coef["I2"] - 2 * coef["I1"],
                       coef["E"] - 3 * coef["I1"]])
assert np.all(conditions[:, 0] == 0)
assert abs(np.linalg.det(conditions[:, 1:])) > 0.5
assert np.array_equal(coef["E"] - coef["I1"], [-4, 0, 0])

# Worked example: rough gallium nitride regime
a_nm, eps_meV = 0.32, 10.0
a = a_nm * 1e-9
area = np.linalg.norm(np.cross(a1, a2)) * a ** 2
assert np.isclose(area, np.sqrt(3) * a ** 2 / 2)
thickness = c_ratio * a / 2
meV = const.e * 1e-3
gamma = {f: count[f] * eps_meV * meV / area for f in faults}

# Assumed farther couplings, keeping the bulk energy difference fixed
J2, J3 = 0.5, -0.1
J1 = -eps_meV / 2 - J3
J = np.array([J1, J2, J3])
assert np.isclose(bulk_coef @ J, eps_meV)
gamma_J = {f: coef[f] @ J * meV / area for f in faults}

# Unscreened polarization step across one cubic bilayer
delta_P, permittivity = 0.03, 10 * const.epsilon_0
field = delta_P / permittivity
voltage = field * thickness
pol_energy = thickness * delta_P * quad(
    lambda s: s * delta_P / permittivity, 0, 1)[0]
assert np.isclose(pol_energy, delta_P ** 2 * thickness / (2 * permittivity))

# Misfit strain of one cubic bilayer, free to relax along c
young, poisson, misfit = 300e9, 0.25, 0.002
shear = young / (2 * (1 + poisson))
lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
relaxed = minimize_scalar(lambda z: (lame / 2 * (2 + z) ** 2
                                     + shear * (2 + z ** 2)) / young)
strain_energy = relaxed.fun * young * misfit ** 2 * thickness
assert np.isclose(strain_energy,
                  young / (1 - poisson) * misfit ** 2 * thickness)

# Vibrations: six modes per pair, assumed relative frequency shift
quantum_meV, shift = 50.0, 0.001
kB_meV = const.k / meV


def free_energy(quantum, T):
    kT = kB_meV * T
    return 6 * (quantum / 2 + kT * np.log1p(-np.exp(-quantum / kT)))


vibration = {}
for T in (300, 1300):
    vibration[T] = (free_energy(quantum_meV * (1 + shift), T)
                    - free_energy(quantum_meV, T))
    slope = 3 * quantum_meV / np.tanh(quantum_meV / (2 * kB_meV * T))
    assert np.isclose(vibration[T], shift * slope, rtol=0.01)

# Finite I2 disc: rough line energy of its bounding partial dislocation
burgers, core = a / np.sqrt(3), 0.3e-9


def rim_over_area(R):
    line = shear * burgers ** 2 / (4 * np.pi) * np.log(R / core)
    return 2 * np.pi * R * line / (np.pi * R ** 2 * gamma["I2"])


square_eV = gamma["I1"] * (100e-9) ** 2 / const.e

for f in faults:
    print(f"cubic bilayers in {f}: {count[f]}")
print("Toy ion model, fault energy divided by that of I1:")
for f in ("I2", "E", "I3"):
    print(f"  {f}: cutoff 1.8 a {ratio[f][0]:.6f}, 10 a {ratio[f][2]:.6f}")
print(f"  largest ratio shift, cutoff 9 a to 10 a: {tail_shift:.1e}")
print(f"  screening length: {screening:.1f} a")
print("Coefficients of J1, J2, J3 in fault energy per cell:")
for f in faults:
    print(f"  {f}: {coef[f][0]:d}, {coef[f][1]:d}, {coef[f][2]:d}")
print("Example, rough gallium nitride regime:")
print(f"  a = {a_nm:.2f} nm, cubic-minus-hexagonal = {eps_meV:.1f} meV")
print(f"  cell area = {area * 1e18:.5f} nm2")
print(f"  bilayer thickness = {thickness * 1e9:.4f} nm")
for f in faults:
    print(f"  local-model energy {f} = {gamma[f] * 1e3:.2f} mJ/m2")
print(f"Assumed J1, J2, J3 = {J1:.1f}, {J2:.1f}, {J3:.1f} meV")
for f in faults:
    print(f"  energy {f} = {gamma_J[f] * 1e3:.2f} mJ/m2, "
          f"ratio to I1 = {gamma_J[f] / gamma_J['I1']:.3f}")
print(f"Assumed polarization step = {delta_P:.2f} C/m2")
print(f"  relative permittivity = {permittivity / const.epsilon_0:.0f}")
print(f"  field = {field / 1e8:.2f} MV/cm")
print(f"  voltage per cubic bilayer = {voltage:.3f} V")
print(f"  energy per cubic bilayer = {pol_energy * 1e3:.2f} mJ/m2")
print(f"Assumed misfit = {misfit * 100:.1f} %, Young = {young / 1e9:.0f} GPa, "
      f"Poisson = {poisson:.2f}")
print(f"  strain energy per bilayer = {strain_energy * 1e3:.2f} mJ/m2")
print(f"Assumed mode {quantum_meV:.0f} meV, shift {shift * 100:.1f} %")
for T in vibration:
    print(f"  vibrational change at {T} K = {vibration[T]:.2f} meV per pair")
print(f"I2 disc: shear modulus {shear / 1e9:.0f} GPa, "
      f"core radius {core * 1e9:.1f} nm")
for R in (50e-9, 1000e-9):
    print(f"  rim/area energy at radius {R * 1e9:.0f} nm = "
          f"{rim_over_area(R):.2f}")
print(f"I1 square, side 100 nm: energy = {square_eV:.0f} eV")
print(f"Thermal energy at 1300 K = {kB_meV * 1300 / 1000:.3f} eV")
assert square_eV > 1000 * kB_meV * 1.3
print("tests ok")
```

Output:

```
cubic bilayers in I1: 1
cubic bilayers in I2: 2
cubic bilayers in E: 3
cubic bilayers in I3: 2
Toy ion model, fault energy divided by that of I1:
  I2: cutoff 1.8 a 2.000000, 10 a 1.998100
  E: cutoff 1.8 a 3.000000, 10 a 2.996197
  I3: cutoff 1.8 a 2.000000, 10 a 1.999993
  largest ratio shift, cutoff 9 a to 10 a: 7.3e-07
  screening length: 0.4 a
Coefficients of J1, J2, J3 in fault energy per cell:
  I1: -2, 4, -6
  I2: -4, 4, -4
  E: -6, 4, -6
  I3: -4, 8, -8
Example, rough gallium nitride regime:
  a = 0.32 nm, cubic-minus-hexagonal = 10.0 meV
  cell area = 0.08868 nm2
  bilayer thickness = 0.2613 nm
  local-model energy I1 = 18.07 mJ/m2
  local-model energy I2 = 36.13 mJ/m2
  local-model energy E = 54.20 mJ/m2
  local-model energy I3 = 36.13 mJ/m2
Assumed J1, J2, J3 = -4.9, 0.5, -0.1 meV
  energy I1 = 22.40 mJ/m2, ratio to I1 = 1.000
  energy I2 = 39.75 mJ/m2, ratio to I1 = 1.774
  energy E = 57.81 mJ/m2, ratio to I1 = 2.581
  energy I3 = 44.08 mJ/m2, ratio to I1 = 1.968
Assumed polarization step = 0.03 C/m2
  relative permittivity = 10
  field = 3.39 MV/cm
  voltage per cubic bilayer = 0.089 V
  energy per cubic bilayer = 1.33 mJ/m2
Assumed misfit = 0.2 %, Young = 300 GPa, Poisson = 0.25
  strain energy per bilayer = 0.42 mJ/m2
Assumed mode 50 meV, shift 0.1 %
  vibrational change at 300 K = 0.20 meV per pair
  vibrational change at 1300 K = 0.68 meV per pair
I2 disc: shear modulus 120 GPa, core radius 0.3 nm
  rim/area energy at radius 50 nm = 1.85
  rim/area energy at radius 1000 nm = 0.15
I1 square, side 100 nm: energy = 1128 eV
Thermal energy at 1300 K = 0.112 eV
tests ok
```
